# Body Bias and Threshold in an Undoped Layer above a Ground Plane: a numerical check

```python
# RESULT UNDER TEST
# MOS stack: gate / oxide / undoped silicon layer / p-type ground plane.
# Fixed surface potential at threshold and an ideal plane give
#     dV_T/dV_R = C_layer/C_ox = eps_s*t/(eps_ox*d).
# Fixed sheet density and a plane of finite doping give, with the holes that
# spill from the plane into the layer neglected,
#     dV_T/dV_R = (eps_s*t/eps_ox + z)/(d + w - z).
# V_T: threshold gate voltage, V_R: reverse body bias, t: oxide thickness,
# d: layer thickness, z: mean electron depth, w: depletion width in the plane.
# Potentials are zero where the intrinsic level meets the source Fermi level.
# The gate is midgap. SI units inside, engineering units in the output.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros

q, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e
nm = 1e-9
T0 = 300.0
EPS_S, EPS_OX = 11.7 * sc.epsilon_0, 3.9 * sc.epsilon_0
OXIDE, LAYER = 2 * nm, 30 * nm
N_PLANE = 1e25          # acceptors in the plane, m^-3
NI0 = 1e16              # rough intrinsic density at 300 K, m^-3
GAP = 1.12              # rough silicon gap, eV
N_SURF = 1e23           # surface electron density at threshold, m^-3
N_SHEET = 1e14          # sheet electron density at threshold, m^-2
VT0 = kB * T0 / q
PHI_TH = VT0 * np.log(N_SURF / NI0)
PHI_F = VT0 * np.log(N_PLANE / NI0)
C_OX, C_LAYER = EPS_OX / OXIDE, EPS_S / LAYER
RATIO = C_LAYER / C_OX
T_EQ = EPS_S * OXIDE / EPS_OX   # oxide thickness expressed as silicon


def solve_poisson(v_gate, v_rev, real_plane, residual, layer, oxide):
    """Finite-volume Poisson solution; returns surface potential, sheet density."""
    h = 0.05 * nm
    surf = round(oxide / h)
    edge = surf + round(layer / h)
    count = edge + 1 + (400 if real_plane else 0)
    link = np.where(np.arange(count - 1) < surf, EPS_OX, EPS_S)
    silicon = np.zeros(count)
    silicon[surf] = 0.5
    silicon[surf + 1:] = 1.0
    acceptors = residual * silicon
    if real_plane:
        acceptors[edge] += 0.5 * N_PLANE
        acceptors[edge + 1:] += N_PLANE
    plane = -v_rev - PHI_F
    phi = np.interp(np.arange(count), [0, surf, edge, count],
                    [v_gate, PHI_TH, plane, plane])
    for _ in range(300):
        electrons = silicon * NI0 * np.exp(phi / VT0)
        holes = np.zeros(count)
        if real_plane:
            holes = silicon * NI0 * np.exp((-v_rev - phi) / VT0)
        flux = link * np.diff(phi) / h
        res = np.diff(flux) + q * h * (holes - electrons - acceptors)[1:-1]
        bands = np.zeros((3, count - 2))
        bands[0, 1:] = link[1:-1] / h
        bands[2, :-1] = link[1:-1] / h
        bands[1] = (-(link[:-1] + link[1:]) / h
                    - q * h * (holes + electrons)[1:-1] / VT0)
        step = solve_banded((1, 1), bands, -res)
        phi[1:-1] += np.clip(step, -0.1, 0.1)
        if np.max(np.abs(step)) < 1e-8:
            return phi[surf], h * electrons.sum()
    raise RuntimeError("Poisson iteration did not converge")


def numeric_threshold(v_rev, real_plane, criterion, residual=0.0,
                      layer=LAYER, oxide=OXIDE):
    def mismatch(v_gate):
        phi_s, sheet = solve_poisson(v_gate, v_rev, real_plane, residual,
                                     layer, oxide)
        if criterion == "surface":
            return phi_s - PHI_TH
        return np.log(sheet / N_SHEET)
    return brentq(mismatch, 0.1, 1.5, xtol=1e-9)


def numeric_slope(v_rev, real_plane, criterion):
    hi = numeric_threshold(v_rev + 0.1, real_plane, criterion)
    lo = numeric_threshold(v_rev - 0.1, real_plane, criterion)
    return (hi - lo) / 0.2


def n_intrinsic(T):
    return NI0 * (T / T0)**1.5 * np.exp(-GAP * q / (2 * kB) * (1 / T - 1 / T0))


# A "supply" function returns the sheet density at zero surface potential
# and the mean electron depth, for a uniform field.
def supply_pinned(field, T):
    return N_SHEET / np.exp(PHI_TH * q / (kB * T)), 0.0


def supply_classical(field, T):
    depth = kB * T / (q * field)
    return n_intrinsic(T) * depth, depth


M_L, M_T = 0.916, 0.19   # silicon electron masses, units of m0
# (valleys, mass normal to the surface, in-plane density-of-states mass),
# for a (100) surface
LADDERS = [(2, M_L, M_T), (4, M_T, np.sqrt(M_L * M_T))]
_t = 3 * np.pi * (4 * np.arange(11, 4001) - 1) / 8
AIRY = np.concatenate([-ai_zeros(10)[0], _t**(2 / 3) * (1 + 5 / (48 * _t**2))])


def band_density(T):
    mass = (M_L * M_T**2)**(1 / 3) * m0
    return 12 * (mass * kB * T / (2 * np.pi * hbar**2))**1.5


def subband_average(levels_and_depths, T):
    total = moment = 0.0
    for (valleys, _, m_plane), (levels, depths) in zip(LADDERS, levels_and_depths):
        weight = (valleys * m_plane * m0 * kB * T / (np.pi * hbar**2)
                  * np.exp(-levels / (kB * T)))
        total += weight.sum()
        moment += (weight * depths).sum()
    return n_intrinsic(T) / band_density(T) * total, moment / total


def supply_airy(field, T):
    data = []
    for _, m_z, _ in LADDERS:
        levels = (hbar**2 / (2 * m_z * m0))**(1 / 3) * (q * field)**(2 / 3) * AIRY
        data.append((levels, 2 * levels / (3 * q * field)))
    return subband_average(data, T)


def supply_matrix(field, T):
    """Same quantities from diagonalization on a grid, hard walls at 0 and d."""
    points = 1500
    h = LAYER / (points + 1)
    z = h * np.arange(1, points + 1)
    data = []
    for _, m_z, _ in LADDERS:
        hop = hbar**2 / (2 * m_z * m0 * h**2) / q
        levels, vectors = eigh_tridiagonal(2 * hop + field * z,
                                           -hop * np.ones(points - 1),
                                           select="i", select_range=(0, 59))
        data.append((levels * q, (vectors**2 * z[:, None]).sum(axis=0)))
    return subband_average(data, T)


def total_drop(field, real_plane, T):
    drop = field * LAYER
    if real_plane:
        drop += EPS_S * field**2 / (2 * q * N_PLANE) + kB * T / q
    return drop


def threshold_state(v_rev, supply, real_plane, T=T0):
    vt = kB * T / q
    phi_f = vt * np.log(N_PLANE / n_intrinsic(T))

    def surface(field):
        return vt * np.log(N_SHEET / supply(field, T)[0])
    field = brentq(lambda f: total_drop(f, real_plane, T) - phi_f - v_rev
                   - surface(f), 1e7, 2e8)
    z = supply(field, T)[1]
    w = EPS_S * field / (q * N_PLANE) if real_plane else 0.0
    return {"field": field, "z": z, "w": w,
            "V_T": surface(field) + (EPS_S * field + q * N_SHEET) / C_OX,
            "slope": (T_EQ + z) / (LAYER + w - z)}


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Ideal plane, fixed surface potential. The small tolerances cover the
# electron charge, which the solver keeps and the ideal law drops.
biases = np.linspace(0, 1, 5)
line = PHI_TH + RATIO * (PHI_TH + PHI_F + biases)
solved = np.array([numeric_threshold(v, False, "surface") for v in biases])
fit = np.polyfit(biases, solved, 1)
bend = np.max(np.abs(solved - np.polyval(fit, biases)))
assert np.max(np.abs(solved - line)) < 2e-3
assert close(fit[0], RATIO, 0.005) and bend < 3e-4
other = [numeric_threshold(v, False, "surface", layer=20 * nm, oxide=1 * nm)
         for v in (0.0, 1.0)]
other_ratio = EPS_S * 1 / (EPS_OX * 20)
assert close(other[1] - other[0], other_ratio, 0.005)

# Uniform residual doping of the layer above an ideal plane, fixed surface
# potential: a shift without change of slope.
RESIDUAL = 1e22
shift = q * RESIDUAL * LAYER / (2 * C_OX)
shifted = [numeric_threshold(v, False, "surface", residual=RESIDUAL)
           for v in (0.0, 1.0)]
assert close(shifted[0] - solved[0], shift, 0.03)
assert close(shifted[1] - solved[-1], shift, 0.03)

# Fixed sheet density and finite plane doping, local slopes at 0.5 V.
cases = [("ideal plane, fixed sheet density", False, "sheet", supply_classical),
         ("real plane, fixed surface potential", True, "surface", supply_pinned),
         ("real plane, fixed sheet density", True, "sheet", supply_classical)]
comparison = []
for name, real, criterion, supply in cases:
    direct = numeric_slope(0.5, real, criterion)
    state = threshold_state(0.5, supply, real)
    assert close(direct, state["slope"], 0.015), name
    assert abs(numeric_threshold(0.5, real, criterion) - state["V_T"]) < 3e-3
    comparison.append((name, direct, state["slope"]))

# Quantum electrons: matrix diagonalization against Airy levels and slope law.
quantum = threshold_state(0.5, supply_airy, True)
f0 = quantum["field"]
matrix_depth = supply_matrix(f0, T0)[1]
assert close(matrix_depth, quantum["z"], 0.01)
pair = []
for f in (0.98 * f0, 1.02 * f0):
    phi_s = VT0 * np.log(N_SHEET / supply_matrix(f, T0)[0])
    pair.append((total_drop(f, True, T0) - PHI_F - phi_s,
                 phi_s + EPS_S * f / C_OX))
matrix_slope = (pair[1][1] - pair[0][1]) / (pair[1][0] - pair[0][0])
assert close(matrix_slope, quantum["slope"], 0.01)
# In a weak field the subband sum must approach the classical density.
assert close(supply_airy(1e5, T0)[0], supply_classical(1e5, T0)[0], 0.02)

# Lateral decay length of a source or drain disturbance: slowest mode, from
# one end, above an ideal plane.
k_lat = brentq(lambda k: EPS_S * np.tan(k * OXIDE) + EPS_OX * np.tan(k * LAYER),
               1.0001 * np.pi / (2 * LAYER), np.pi / LAYER)
h_lat = 0.05 * nm
links = np.where(np.arange(round((OXIDE + LAYER) / h_lat)) < round(OXIDE / h_lat),
                 EPS_OX, EPS_S)
stiff = (links[:-1] + links[1:]) / h_lat
mass = h_lat * (links[:-1] + links[1:]) / 2
lowest = eigh_tridiagonal(stiff / mass,
                          -links[1:-1] / h_lat / np.sqrt(mass[:-1] * mass[1:]),
                          eigvals_only=True, select="i", select_range=(0, 0))[0]
assert close(np.sqrt(lowest), k_lat, 0.005)
GATE_LENGTH = 100 * nm

# Hole degeneracy in the plane, from the Fermi integral.
N_VALENCE = 3e25   # rough valence-band density of states, m^-3


def fermi_half(eta):
    return 2 / np.sqrt(np.pi) * quad(
        lambda s: 2 * s**2 / (1 + np.exp(s**2 - eta)), 0, 8)[0]


eta = brentq(lambda e: fermi_half(e) - N_PLANE / N_VALENCE, -10, 5)
degeneracy_shift = VT0 * (eta - np.log(N_PLANE / N_VALENCE))

# Tunnelling at the largest body bias, under the channel only. Where a heavily
# doped source or drain touches the plane, the junction field is much higher and
# the band-to-band current many orders of magnitude larger.
q0 = threshold_state(0.0, supply_airy, True)
q1 = threshold_state(1.0, supply_airy, True)
hot = threshold_state(0.5, supply_airy, True, T=358.0)
M_RED = 0.1        # rough reduced mass, units of m0
root = np.sqrt(M_RED * m0 * GAP * q) / hbar
action = 2 * root * quad(lambda e: np.sqrt(max(0.0, 1 - (2 * e / GAP)**2)),
                         -GAP / 2, GAP / 2)[0] / q1["field"]
closed_action = (np.pi * np.sqrt(M_RED * m0) * (GAP * q)**1.5
                 / (2 * hbar * q * q1["field"]))
assert close(action, closed_action, 1e-4)
window = total_drop(q1["field"], True, T0) - GAP
transverse = GAP * q / (2 * action)
btbt = (2 * q / sc.h * window * q * M_RED * m0 * transverse
        / (2 * np.pi * hbar**2) * np.exp(-action))
BARRIER, M_OXIDE = 3.1, 0.4   # rough oxide barrier (eV) and mass (m0)
oxide_field = (EPS_S * q1["field"] + q * N_SHEET) / EPS_OX
gate_action = 2 * quad(lambda x: np.sqrt(2 * M_OXIDE * m0 * q
                       * (BARRIER - oxide_field * x * nm)) / hbar * nm,
                       0, OXIDE / nm)[0]

MV = 1e8
print(f"Temperature: {T0:.0f} K; thermal voltage: {VT0*1e3:.2f} mV")
print(f"Relative permittivity: silicon {EPS_S/sc.epsilon_0:.1f}, "
      f"oxide {EPS_OX/sc.epsilon_0:.1f}")
print(f"Oxide thickness: {OXIDE/nm:.1f} nm; layer thickness: {LAYER/nm:.1f} nm")
print(f"Plane doping: {N_PLANE/1e6:.1e} cm^-3; intrinsic: {NI0/1e6:.1e} cm^-3")
print(f"Threshold surface density: {N_SURF/1e6:.1e} cm^-3")
print(f"Threshold sheet density: {N_SHEET/1e4:.1e} cm^-2")
print(f"Threshold surface potential: {PHI_TH:.4f} V; phi_F: {PHI_F:.4f} V")
print(f"C_ox: {C_OX*100:.4f} uF/cm2; C_layer: {C_LAYER*100:.4f} uF/cm2")
print(f"Ideal slope C_layer/C_ox: {RATIO:.4f} V/V")
print(f"Silicon-equivalent oxide thickness: {T_EQ/nm:.2f} nm")
for v, a, b in zip(biases, line, solved):
    print(f"V_R {v:.2f} V: V_T ideal law {a:.4f} V, Poisson {b:.4f} V")
print(f"Poisson fitted slope: {fit[0]:.4f} V/V; max bend: {bend*1e3:.3f} mV")
print(f"Layer 20 nm, oxide 1 nm: slope Poisson {other[1]-other[0]:.4f}, "
      f"law {other_ratio:.4f} V/V")
for name, direct, formula in comparison:
    print(f"Slope at 0.5 V, {name}: Poisson {direct:.4f}, law {formula:.4f} V/V")
print(f"Slope at 0.5 V, subbands, real plane: matrix {matrix_slope:.4f}, "
      f"law {quantum['slope']:.4f} V/V")
print(f"Mean depth at 0.5 V: matrix {matrix_depth/nm:.3f}, "
      f"Airy {quantum['z']/nm:.3f} nm")
for v in (0.0, 0.5, 1.0):
    c = threshold_state(v, supply_classical, True)
    s = threshold_state(v, supply_airy, True)
    print(f"V_R {v:.1f} V classical: field {c['field']/MV:.3f} MV/cm, "
          f"z {c['z']/nm:.2f} nm, w {c['w']/nm:.2f} nm, slope {c['slope']:.4f} V/V")
    print(f"V_R {v:.1f} V subbands: field {s['field']/MV:.3f} MV/cm, "
          f"z {s['z']/nm:.2f} nm, w {s['w']/nm:.2f} nm, slope {s['slope']:.4f} V/V")
print(f"Subbands, real plane: V_T {q0['V_T']:.4f} V at 0 V, "
      f"{q1['V_T']:.4f} V at 1 V")
print(f"Subbands, mean slope from 0 to 1 V: {q1['V_T']-q0['V_T']:.4f} V/V")
print(f"Subbands, slope at 0.5 V and 358 K: {hot['slope']:.4f} V/V")
print(f"Residual doping {RESIDUAL/1e6:.0e} cm^-3: V_T shift law {shift*1e3:.2f} mV, "
      f"Poisson {(shifted[0]-solved[0])*1e3:.2f} mV")
print(f"Hole degeneracy shift of plane level: {degeneracy_shift*1e3:.2f} mV")
print(f"Lateral decay length: {1/k_lat/nm:.2f} nm")
print(f"Decay to mid-channel, gate length {GATE_LENGTH/nm:.0f} nm: "
      f"{np.exp(-k_lat*GATE_LENGTH/2):.4f}")
print(f"Oxide field at V_R 1 V: {oxide_field/MV:.2f} MV/cm")
print(f"Gate tunnelling probability at V_R 1 V: {np.exp(-gate_action):.1e}")
print(f"Band-to-band probability under the channel at V_R 1 V: {np.exp(-action):.1e}")
print(f"Band-to-band current estimate under the channel at V_R 1 V: {btbt/1e4:.1e} A/cm2")
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature: 300 K; thermal voltage: 25.85 mV
Relative permittivity: silicon 11.7, oxide 3.9
Oxide thickness: 2.0 nm; layer thickness: 30.0 nm
Plane doping: 1.0e+19 cm^-3; intrinsic: 1.0e+10 cm^-3
Threshold surface density: 1.0e+17 cm^-3
Threshold sheet density: 1.0e+10 cm^-2
Threshold surface potential: 0.4167 V; phi_F: 0.5357 V
C_ox: 1.7266 uF/cm2; C_layer: 0.3453 uF/cm2
Ideal slope C_layer/C_ox: 0.2000 V/V
Silicon-equivalent oxide thickness: 6.00 nm
V_R 0.00 V: V_T ideal law 0.6072 V, Poisson 0.6079 V
V_R 0.25 V: V_T ideal law 0.6572 V, Poisson 0.6578 V
V_R 0.50 V: V_T ideal law 0.7072 V, Poisson 0.7077 V
V_R 0.75 V: V_T ideal law 0.7572 V, Poisson 0.7576 V
V_R 1.00 V: V_T ideal law 0.8072 V, Poisson 0.8075 V
Poisson fitted slope: 0.1996 V/V; max bend: 0.035 mV
Layer 20 nm, oxide 1 nm: slope Poisson 0.1499, law 0.1500 V/V
Slope at 0.5 V, ideal plane, fixed sheet density: Poisson 0.2215, law 0.2215 V/V
Slope at 0.5 V, real plane, fixed surface potential: Poisson 0.1820, law 0.1822 V/V
Slope at 0.5 V, real plane, fixed sheet density: Poisson 0.2028, law 0.2026 V/V
Slope at 0.5 V, subbands, real plane: matrix 0.2464, law 0.2464 V/V
Mean depth at 0.5 V: matrix 1.732, Airy 1.732 nm
V_R 0.0 V classical: field 0.300 MV/cm, z 0.86 nm, w 1.94 nm, slope 0.2207 V/V
V_R 0.0 V subbands: field 0.317 MV/cm, z 2.19 nm, w 2.05 nm, slope 0.2744 V/V
V_R 0.5 V classical: field 0.458 MV/cm, z 0.56 nm, w 2.96 nm, slope 0.2026 V/V
V_R 0.5 V subbands: field 0.481 MV/cm, z 1.73 nm, w 3.11 nm, slope 0.2464 V/V
V_R 1.0 V classical: field 0.610 MV/cm, z 0.42 nm, w 3.94 nm, slope 0.1917 V/V
V_R 1.0 V subbands: field 0.637 MV/cm, z 1.49 nm, w 4.12 nm, slope 0.2295 V/V
Subbands, real plane: V_T 0.6662 V at 0 V, 0.9144 V at 1 V
Subbands, mean slope from 0 to 1 V: 0.2482 V/V
Subbands, slope at 0.5 V and 358 K: 0.2535 V/V
Residual doping 1e+16 cm^-3: V_T shift law 1.39 mV, Poisson 1.39 mV
Hole degeneracy shift of plane level: 3.03 mV
Lateral decay length: 11.32 nm
Decay to mid-channel, gate length 100 nm: 0.0121
Oxide field at V_R 1 V: 1.91 MV/cm
Gate tunnelling probability at V_R 1 V: 2.5e-10
Band-to-band probability under the channel at V_R 1 V: 2.8e-15
Band-to-band current estimate under the channel at V_R 1 V: 7.3e-08 A/cm2
ALL CHECKS PASSED
```
